## Problem

In a model of a Kerr-lens mode-locked laser with a titanium-doped sapphire crystal, the envelope $A(T,t)$ obeys

$$T_R\,\frac{\partial A}{\partial T}=\Big[g-l+(D_g+iD)\frac{\partial^2}{\partial t^2}+(\gamma-i\delta)|A|^2\Big]A .$$

**(a)** Derive the chirped sech pulse by two independent methods. **(b)** Find its chirp, width and net gain. **(c)** Scan the laser through zero net dispersion. **(d)** State what each derivation assumes.

**Conventions.** The field is $\mathrm{Re}[A\,e^{i\omega_0t}]$ and $|A|^2$ is the power. $T$ counts round trips of duration $T_R$, and $t$ is the time within the pulse. Per round trip, $g$ is the saturated amplitude gain, $l$ the loss, $D_g>0$ the gain filtering, $D$ half the net group-delay dispersion, $\gamma>0$ the fast-absorber coefficient and $\delta\ge 0$ the Kerr coefficient. All are constant in the steady state.

A steady pulse may gain a phase $\psi$ per round trip, so $A(T,t)=a(t)\,e^{i\psi T/T_R}$. With

$$q=g-l-i\psi,\qquad \mathcal D=D_g+iD,\qquad \kappa=\gamma-i\delta,\qquad s=1+i\beta,$$

the equation to solve is

$$q\,a+\mathcal D\,a''+\kappa|a|^2a=0. \tag{1}$$

## (a) First derivation: a first integral

Let the phase be $\beta$ times the logarithm of the normalized amplitude, with $\beta$ real:

$$a=A_0R(t)^{s},\qquad A_0>0,\quad R>0,\quad R(0)=1 .$$

Let $R$ have one maximum, at $t=0$, and fall strictly on each side, with $R\to0$ and $R'\to0$ in the tails. Since $|R^{i\beta}|=1$, $|a|^2=A_0^2R^2$. Differentiating twice and dividing (1) by $a$ gives

$$q+\mathcal D\Big[s\frac{R''}{R}+s(s-1)\frac{R'^2}{R^2}\Big]+\kappa A_0^2R^2=0 .$$

On each side of the peak, $R'^2$ is a function $P(R)$, and $R''=\tfrac12\,dP/dR$. Hence

$$\frac{dP}{dR}+\frac{2(s-1)}{R}P=-\frac{2R}{s\mathcal D}\big(q+\kappa A_0^2R^2\big).$$

This linear equation has the general solution

$$P=C\,R^{-2i\beta}-\frac{q}{s^2\mathcal D}R^2-\frac{\kappa A_0^2}{s(s+1)\mathcal D}R^4 .$$

In the tails $P\to0$, while the first term keeps the modulus $|C|$. Therefore $C=0$. At the peak $P(1)=0$, so the coefficients of $R^2$ and $R^4$ are opposite. $P$ is real and is positive between tail and peak, so the coefficient of $R^2$ is real and positive. Call it $1/\tau^2$, with $\tau>0$:

$$q=-\frac{\mathcal D s^2}{\tau^2},\qquad \mathcal D\,s(s+1)=\kappa A_0^2\tau^2. \tag{2}$$

What remains is $R'^2=R^2(1-R^2)/\tau^2$. Setting $R=\operatorname{sech}u$ turns this into $u'^2=1/\tau^2$, and $R(0)=1$ gives $R=\operatorname{sech}(t/\tau)$. Conversely, this $R$ with (2) satisfies each step, so

$$A=A_0\operatorname{sech}(t/\tau)^{1+i\beta}\,e^{i\psi T/T_R},\qquad (D_g+iD)(2+3i\beta-\beta^2)=(\gamma-i\delta)A_0^2\tau^2 .$$

## (a) Second derivation: the frequency domain

Take $a=A_0\operatorname{sech}(t/\tau)^s$ as a trial function and set $x=t/\tau$. For $\mathrm{Re}\,p>0$ and real $\omega$ define

$$F_p(\omega)=\int_{-\infty}^{\infty}\operatorname{sech}^p x\;e^{-i\omega x}\,dx .$$

Substitute $y=1/(1+e^{-2x})$. Then $\operatorname{sech}x=2\sqrt{y(1-y)}$, $dx=dy/[2y(1-y)]$ and $e^{-i\omega x}=[y/(1-y)]^{-i\omega/2}$. The integral becomes a beta function:

$$F_p(\omega)=\frac{2^{p-1}}{\Gamma(p)}\,\Gamma\!\Big(\frac{p-i\omega}{2}\Big)\Gamma\!\Big(\frac{p+i\omega}{2}\Big).$$

Using $\Gamma(z+1)=z\Gamma(z)$,

$$\frac{F_{p+2}(\omega)}{F_p(\omega)}=\frac{p^2+\omega^2}{p(p+1)} .$$

Now transform (1). The second derivative gives $-\omega^2F_s/\tau^2$, because the boundary terms vanish. The nonlinear term is $\kappa A_0^3\operatorname{sech}^{s+2}x$ and gives $F_{s+2}$. The gamma function has no zeros, so division by $F_s$ is allowed:

$$q-\frac{\mathcal D\omega^2}{\tau^2}+\kappa A_0^2\,\frac{s^2+\omega^2}{s(s+1)}=0\quad\text{for all real }\omega .$$

The coefficient of $\omega^2$ gives $\mathcal D s(s+1)=\kappa A_0^2\tau^2$. The constant term then gives $q=-\mathcal D s^2/\tau^2$. These are the conditions (2). The same integral supplies the pulse energy: $W=A_0^2\tau F_2(0)=2A_0^2\tau$.

## (b) Chirp, width and net gain

Let $d=D/D_g$, $r=\delta/\gamma$ and $\mu=\gamma A_0^2\tau^2/D_g>0$. Dividing the second condition in (2) by $D_g(1+id)$ and separating real and imaginary parts gives

$$2-\beta^2=\frac{\mu(1-rd)}{1+d^2},\qquad 3\beta=-\frac{\mu(r+d)}{1+d^2}.$$

Eliminating $\mu$,

$$(r+d)\beta^2-3(1-rd)\beta-2(r+d)=0 .$$

For $r+d\neq0$ the roots have product $-2$, hence opposite signs. Since $\mu>0$, $\beta$ must have the sign opposite to $r+d$. This selects

$$\beta=-\frac{4(r+d)}{N},\qquad N=3(1-rd)+\sqrt{9(1-rd)^2+8(r+d)^2},\qquad \mu=\frac{12(1+d^2)}{N}.$$

For $r+d=0$ the separated equations give $\beta=0$ and $\mu=2$, which the same formulas reproduce. With $A_0^2=W/(2\tau)$,

$$\tau=\frac{\mu}{2}\,\tau_0,\qquad \tau_0=\frac{4D_g}{\gamma W}.$$

The real and imaginary parts of $q=-\mathcal Ds^2/\tau^2$ are

$$g-l=-\frac{D_g(1-\beta^2)-2\beta D}{\tau^2},\qquad \psi=\frac{D(1-\beta^2)+2\beta D_g}{\tau^2}.$$

**Case $D=\delta=0$.** Here $\beta=0$ and $\mu=2$, so

$$\tau=\frac{4D_g}{\gamma W},\qquad g-l=-\frac{D_g}{\tau^2}.$$

## (c) Scan through zero net dispersion

The model uses the assumed values $D_g=$ 5 fs², $\gamma=$ 5 × 10⁻⁸ W⁻¹, $\delta/\gamma=$ 2 and $W=$ 20 nJ, held fixed during the scan. They give $\tau_0=$ 20.0 fs.

| $D/D_g$ | $\beta$ | $\tau$ (fs) | $g-l$ |
|---|---|---|---|
| −4 | 0.147 | 37.4 | -0.0077 |
| −2 | 0 | 20.0 | -0.0125 |
| −1 | -0.217 | 13.0 | -0.0153 |
| 0 | -0.851 | 12.8 | -0.0085 |
| 1 | -2.000 | 40.0 | -0.0031 |

The instantaneous angular frequency, apart from the constant shift due to $\psi$, is $\omega_0-(\beta/\tau)\tanh(t/\tau)$. It rises through the pulse when $\beta<0$. The chirp vanishes at $D=-D_g\delta/\gamma$, where $\tau=\tau_0$. At zero net dispersion the Kerr term leaves

$$\beta=-\frac{4r}{3+\sqrt{9+8r^2}} .$$

Among the listed settings, the pulse is shortest at zero net dispersion. Its phase shift there is $\psi=$ −0.0522 rad per round trip.

In each listed case $g-l<0$. A weak wave $e^{i\Omega t}$ for which the $|A|^2$ term is dropped has net amplitude gain $g-l-D_g\Omega^2<0$, so it decays.

## (d) What each route assumes

**Common premises.** Both routes use the master equation with constant coefficients, an instantaneous absorber and Kerr response, a parabolic gain filter, and a pulse whose envelope repeats up to a phase.

**First integral.** This route assumes a phase proportional to the logarithm of the amplitude, a single peak with monotonic sides, and tails in which $R$ and $R'$ vanish. It does not assume the sech shape; it derives it.

**Frequency domain.** This route assumes the shape $\operatorname{sech}(t/\tau)^{1+i\beta}$ from the start. It uses convergence of the integrals for $\mathrm{Re}\,p>0$ and the uniqueness of the Fourier transform for continuous integrable functions. It needs no first integral, and it shows that (2) is necessary and sufficient for this shape.

Neither route establishes stability of the pulse against perturbations that overlap it.